# Maximum power of a one-channel coherent heat engine

## Problem

Two electron reservoirs, a hot one at temperature \(T_h\) and a cold one at \(T_c<T_h\), are joined by a conductor with one channel. One channel here means one transverse mode with one spin direction. Electrons cross elastically, with a transmission probability \(\mathcal T(E)\) that may be any function obeying \(0\le\mathcal T(E)\le1\). The chemical potentials are \(\mu_h=0\) and \(\mu_c=W\), and \(W\) may be chosen freely.

1. For a given \(W\), find the transmission function that delivers the most electrical power.
2. Maximize over \(W\) as well, and express the largest power through \(k\), \(h\) and \(T_h-T_c\), for any temperature difference.
3. Find the efficiency at this maximum and the load resistance that realizes it.
4. Evaluate the results for a GaAs quantum point contact with electrons at 6 K and 4 K, and estimate what the ideal model leaves out.

## Solution

### The power as a functional of the transmission

In scattering theory, electrons with energies in \(dE\) arrive in one channel at the rate \(f\,dE/h\), where \(f\) is the occupation of the reservoir they come from. Conservation of current makes the scattering matrix unitary, so the transmission probability is at most 1 and is the same in both directions. The net number of electrons passing from hot to cold per unit time is therefore

\[
\dot N=\frac1h\int \mathcal T(E)\,[f_h(E)-f_c(E)]\,dE,
\]
\[
f_h=\frac{1}{e^{E/kT_h}+1},\qquad f_c=\frac{1}{e^{(E-W)/kT_c}+1}.
\]

Each electron that goes from hot to cold is raised by \(W\) in electrochemical potential, and the external load can extract this energy. The delivered power is

\[
P=W\dot N=\frac{W}{h}\int \mathcal T(E)\,[f_h(E)-f_c(E)]\,dE .
\]

A positive \(P\) means that heat drives the current against the bias. Interactions are admitted as far as a mean field describes them. The mean field may make \(\mathcal T\) depend on \(W\), but at each bias \(\mathcal T\) is still some function between 0 and 1, so a bound over all such functions covers this case too. Reaching the bound requires the optimal shape at the operating bias.

### Part 1: the best transmission at fixed bias

At fixed \(W\), the integrand is linear in \(\mathcal T(E)\), and the values at different energies are independent. The integral is largest if \(\mathcal T=1\) wherever \(W(f_h-f_c)>0\) and \(\mathcal T=0\) wherever it is negative.

Take \(W>0\) first. The Fermi function decreases with its argument, so \(f_h>f_c\) means

\[
\frac{E}{T_h}<\frac{E-W}{T_c}.
\]

Multiplying by the positive product \(T_hT_c\) gives \(ET_c<ET_h-WT_h\), which is

\[
E>E_0,\qquad E_0=\frac{W\,T_h}{T_h-T_c}.
\]

There is one change of sign, and the best transmission is a step: closed below \(E_0\), open above it. The value at the single point \(E_0\) has no effect.

For \(W<0\), use the particle-hole mirror \(E\to-E\), \(W\to-W\). Since \(1/(e^{-u}+1)=1-1/(e^{u}+1)\), this mirror turns \(f_h-f_c\) into \(-(f_h-f_c)\). The prefactor \(W\) also changes sign, so the power is unchanged when \(\mathcal T(E)\) is replaced by \(\mathcal T(-E)\). The best transmission for \(W<0\) is thus a step open below \(E_0\), which is now negative, and it gives the same power as the first step at bias \(|W|\). This assumes that the band extends far below the chemical potentials. At \(W=0\) the power vanishes. It is enough to continue with \(W>0\).

The threshold has a thermodynamic meaning. An electron of energy \(E\) that crosses from hot to cold removes heat \(E\) from the hot reservoir and deposits \(E-W\) in the cold one. The entropy produced is

\[
\frac{E-W}{T_c}-\frac{E}{T_h}
=\frac{E(T_h-T_c)-WT_h}{T_hT_c}
=\frac{T_h-T_c}{T_hT_c}\,(E-E_0).
\]

At \(E_0\) the transfer is reversible, and the two occupations are equal, so there is no net flow. Above \(E_0\) the net flow runs from hot to cold and does work; below \(E_0\) it runs backwards and consumes work. The step keeps all of the first kind and none of the second.

### Part 2: the best bias

Define the dimensionless bias

\[
x=\frac{W}{k(T_h-T_c)} .
\]

At the threshold, both Fermi arguments equal \(x\):

\[
\frac{E_0}{kT_h}=\frac{W}{k(T_h-T_c)}=x,
\]
\[
\frac{E_0-W}{kT_c}=\frac{W}{kT_c}\,\frac{T_h-(T_h-T_c)}{T_h-T_c}=x .
\]

With \(u=E/kT_h\), the hot integral is

\[
\int_{E_0}^\infty f_h\,dE=kT_h\int_x^\infty\frac{du}{e^u+1}
=kT_h\Big[-\ln(1+e^{-u})\Big]_x^\infty=kT_h\,L(x),
\]

where \(L(x)=\ln(1+e^{-x})\). With \(u=(E-W)/kT_c\), the cold integral has the same lower limit and equals \(kT_cL(x)\). Subtracting the two and inserting \(W=xk(T_h-T_c)\),

\[
P=\frac{W}{h}\,k(T_h-T_c)L(x)
=\frac{k^2(T_h-T_c)^2}{h}\,g(x),\qquad g(x)=x\,L(x).
\]

The temperatures enter the power through their difference alone, with no expansion in that difference.

To maximize \(g\), use \(L'(x)=-e^{-x}/(1+e^{-x})=-1/(e^x+1)\):

\[
g'(x)=L(x)-\frac{x}{e^x+1}=\frac{q(x)-x}{e^x+1},\qquad q(x)=(1+e^x)L(x).
\]

The function \(q\) decreases, because

\[
q'(x)=e^xL(x)+(1+e^x)L'(x)=e^xL(x)-1<0,
\]

where the inequality follows from \(\ln(1+y)<y\) with \(y=e^{-x}>0\). It starts at \(q(0)=2\ln2\) and tends to 1 at large \(x\), while \(x\) rises from 0 without limit. Hence \(q(x)=x\) has one root \(x_*\); \(g\) rises before it and falls after it, so the root is the global maximum. Numerically,

\[
x_*=1.14455,\qquad L(x_*)=0.27639,\qquad g(x_*)=0.31635 .
\]

Writing \(g(x_*)=A\pi^2\) gives \(A=0.31635/\pi^2=0.03205\), so that

\[
\boxed{P_{\max}=A\,\frac{\pi^2k^2(T_h-T_c)^2}{h},\qquad A\simeq0.0321 .}
\]

For \(N\) channels, the sum of the transmission probabilities lies between 0 and \(N\). The same argument, energy by energy, then gives \(N\) times this power. A spin-degenerate mode counts as two channels.

This optimum was tested by a numerical maximization that was not given the threshold. For \(T_h=1\), \(T_c=0.4\) and \(k=h=1\), the transmission was left free in 1200 energy bins between \(-15\) and 15, and a linear program chose its values. The best power was 1.000033 times the formula, at \(x=1.148\), and the transmission found was the step in all bins compared; bins next to the threshold and bins with negligible weight in the power were left out of this comparison. The ratio can slightly exceed 1 because a midpoint sum replaces the integral. For 25 biases from \(x=-3\) to \(x=3\), the best power differed from the formula with \(g(|x|)\) by at most \(4.4\times10^{-5}\) of the maximum power.

### A second route for small temperature differences

For \(T_h-T_c=\Delta T\ll T\), linear response gives an independent derivation. Fix a step at \(E_0=x_0kT\) and write \(f=1/(e^{x_0}+1)\). To first order in \(\Delta T\) and \(W\),

\[
f_h-f_c\simeq\left(-\frac{\partial f}{\partial E}\right)\left(E\,\frac{\Delta T}{T}-W\right).
\]

Integrating by parts, \(\int_{x_0}^\infty u\,(-df/du)\,du=x_0f+L(x_0)\equiv M\), and therefore

\[
P=\frac{W}{h}\left(k\Delta T\,M-Wf\right).
\]

At fixed \(x_0\) the maximum lies at \(W=k\Delta T\,M/(2f)\), half the bias that stops the current, and equals \((k\Delta T)^2M^2/(4fh)\). Now vary \(x_0\). With \(df/dx_0=-f(1-f)\) and \(dL/dx_0=-f\), one has \(dM/dx_0=-x_0f(1-f)\), so

\[
\frac{d}{dx_0}\frac{M^2}{f}=\frac{M(1-f)}{f}\,(M-2x_0f).
\]

This vanishes when \(M=2x_0f\), or \(L(x_0)=x_0f\), which is the condition \(g'(x_0)=0\) found above. The power becomes \((k\Delta T)^2x_0^2f/h=(k\Delta T)^2x_0L(x_0)/h\), in agreement with the general result.

### Part 3: efficiency and load

The heat current drawn from the hot reservoir is

\[
J_h=\frac1h\int_{E_0}^{\infty}E\,(f_h-f_c)\,dE .
\]

Two integrals are needed. Integration by parts, followed by expansion of the logarithm, gives

\[
\int_x^\infty\frac{u\,du}{e^u+1}=xL(x)+\int_x^\infty\ln(1+e^{-u})\,du=g(x)+D(x),
\]
\[
D(x)=\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}{n^2}e^{-nx}.
\]

The hot part of \(hJ_h\) is \((kT_h)^2(g+D)\). In the cold part \(E=W+kT_cu\), which gives \(WkT_cL+(kT_c)^2(g+D)\). Since \(WL=k(T_h-T_c)g\),

\[
J_h=\frac{k^2(T_h-T_c)}{h}\big[(T_h+T_c)(g+D)-T_cg\big]
\]
\[
\phantom{J_h}=\frac{k^2(T_h-T_c)}{h}\big[T_hg+(T_h+T_c)D\big].
\]

Divide \(P\) by \(J_h\), and use \(\eta_C=1-T_c/T_h\) and \((T_h+T_c)/T_h=2-\eta_C\):

\[
\eta=\frac{P}{J_h}=\frac{\eta_C}{1+(2-\eta_C)\,D(x)/g(x)} .
\]

At \(x_*\), \(D=0.29608\) and \(D/g=0.9359\). For a small temperature difference \(\eta\to\eta_C/(1+2\times0.9359)=0.348\,\eta_C\). For \(T_c\to0\), where \(\eta_C\to1\), it tends to \(1/1.9359=0.517\).

Carnot efficiency needs a different filter. Suppose the channel is open between \(E_0\) and \(E_0+\delta\), with \(\delta\) much smaller than \(kT_c\). There \(f_h-f_c\) grows linearly from zero, so the power is proportional to \(\delta^2\). The efficiency tends to \(W/E_0=\eta_C\), but the power vanishes. Maximum power requires the electrons well above \(E_0\), each of which produces entropy.

The load carries the current \(I=e\dot N\) at the voltage \(V=W/e\), in magnitude. With \(\dot N=k(T_h-T_c)L/h\),

\[
R=\frac VI=\frac{W}{e^2\dot N}=\frac{h}{e^2}\,\frac{x_*}{L(x_*)}=4.141\,\frac{h}{e^2}=106.9\ \text{k}\Omega .
\]

It does not depend on either temperature. Two spin directions double the current at the same voltage and halve the load to 53.45 kΩ.

### Part 4: a GaAs quantum point contact

A point contact in a two-dimensional electron gas transmits electrons above the bottom of its lowest subband and reflects those below, so it approximates the required step. For \(T_h=6\) K and \(T_c=4\) K, \(k(T_h-T_c)=0.1723\) meV, and

\[
W=1.14455\times0.1723\ \text{meV}=0.197\ \text{meV},
\]
\[
E_0=W\,\frac{6}{6-4}=0.592\ \text{meV}.
\]

The maximum power per kelvin squared is 91.0 fW/K², which gives

\[
P_{\max}=91.0\times2^2\ \text{fW}=364\ \text{fW per spin},
\]

or 728 fW for both spins. The current per spin is \(364\ \text{fW}/0.1973\ \text{mV}=1.845\) nA. With \(\eta_C=1/3\),

\[
\eta=\frac{1/3}{1+(5/3)\times0.9359}=0.130,
\]

which is 39 % of the Carnot value. The hot electrons supply \(364/0.1302\approx2796\) fW per spin.

**Rounded step.** Near its top, the barrier resembles an inverted parabola with a curvature energy \(\hbar\omega\), for which

\[
\mathcal T(E)=\frac{1}{1+e^{-2\pi(E-E_b)/\hbar\omega}},
\]

where \(E_b\) is the barrier top. This known solution was tested by integrating the Schrödinger equation at \((E-E_b)/\hbar\omega=-0.2,\,0,\,0.15\); the transmissions agreed within \(10^{-3}\). For a rough value \(\hbar\omega=1\) meV, the step is smeared over \(\hbar\omega/2\pi=0.159\) meV, which is not small beside \(kT_c=0.345\) meV. With bias and barrier height optimized again, the power falls to 317 fW per spin, 13 % below the sharp step. The best settings move to \(W=0.185\) meV and \(E_b=0.641\) meV. The loss depends strongly on the curvature: it is about 4 % for \(\hbar\omega=0.5\) meV and about 36 % for \(\hbar\omega=2\) meV. The loss has two main sources: tunnelling below \(E_0\) admits electrons that flow backwards, and reflection above \(E_0\) rejects useful ones.

**Second subband.** A rough subband spacing of 3 meV puts the next step about \(7kT_h\) above \(\mu_h\). With the settings just found held fixed, it adds about 4 fW per spin, or about 1 %. This is a second channel, so it does not conflict with the one-channel bound.

**Band bottom.** For a rough Fermi energy of 10 meV, the fraction of empty states at the bottom of the hot reservoir's band is \(4\times10^{-9}\). The finite band depth is therefore negligible even for the mirrored step, which works with holes.

**Lattice heat.** Suppose the crystal itself carries the temperature difference across a section of 1 µm². An upper scale is set by phonons that cross without scattering. A mode of speed \(v\) has the energy density \(\int\hbar\omega^3/[2\pi^2v^3(e^{\hbar\omega/kT}-1)]\,d\omega\), where \(\omega\) is now the phonon frequency. One quarter of this density times \(v\) crosses unit area, and \(\int_0^\infty s^3/(e^s-1)\,ds=\pi^4/15\), so the flux is

\[
\frac{\pi^2k^4T^4}{120\,\hbar^3v^2}.
\]

With rough speeds of 5000 m/s for one longitudinal mode and 3000 m/s for two transverse modes, the difference between 6 K and 4 K is 0.69 µW. This is \(2.5\times10^5\) times the electronic heat per spin. With the electrical power taken as unchanged, the total efficiency falls from 0.13 to about \(5\times10^{-7}\) for one spin. This leaves out phonon drag: in GaAs a phonon flow through the leads also pushes electrons along and adds a thermoelectric voltage, whose size depends on the phonon free path and is not estimated here. If current heating warms the electrons while the lattice stays cold, this particular flow is absent. Heat then passes from the hot electrons to the lattice, a loss not computed here.

Beside a real device, the curvature, spacing and Fermi energy above are rough typical values for gated GaAs contacts, and 4 to 6 K is on the warm side for their use. Without a magnetic field both spins contribute, so the rounded step with \(\hbar\omega=1\) meV gives about 634 fW rather than 728 fW. At these settings the barrier top lies above both chemical potentials, and the conductance is only about a quarter of the first plateau. On the rise to that plateau, real contacts show interaction effects (the 0.7 anomaly) that the single-particle parabola does not describe, so this figure is a model estimate. If the crystal carries the temperature difference, the assumption that fails most strongly, among those estimated here, is that electrons alone carry heat: the efficiency then falls by orders of magnitude, whereas the rounded step, at its best power, lowers it from 0.130 to about 0.115 for \(\hbar\omega=1\) meV and to about 0.084 for \(\hbar\omega=2\) meV.

The bound rests on elastic transport between two reservoirs and on interactions no stronger than a mean field can describe. Inelastic exchange with a third reservoir, time-dependent driving and correlations beyond a mean field lie outside the derivation, which makes no statement about their maximum power.

## Values computed for the example and the checks

```
Optimal x = W/(k(Th-Tc)): 1.14455
L at optimum: 0.27639
g at optimum: 0.31635
Coefficient A = g/pi^2: 0.03205
D at optimum: 0.29608
D/g at optimum: 0.9359
P_max/(Th-Tc)^2: 91.007 fW/K^2
Linear program: test temperatures Th = 1.0, Tc = 0.4 (k = 1)
Linear program: number of energy bins 1200
Linear program: best power / formula 1.000033
Linear program: best x 1.148
Linear program: largest scan error / P_max 4.4e-05
Example hot, cold temperature: 6.0, 4.0 K
k Th, k Tc: 0.5170, 0.3447 meV
k (Th-Tc): 0.1723 meV
Optimal W: 0.1973 meV (voltage 0.1973 mV)
Step energy above mu_hot: 0.5918 meV
Maximum power, one spin: 364.0 fW
Maximum power, two spins: 728.1 fW
Current, one spin: 1.845 nA
Matched load, one spin: 106.89 kOhm
Matched load, two spins: 53.45 kOhm
Heat from hot electrons, one spin: 2795.6 fW
Carnot efficiency: 0.3333
Efficiency at maximum power: 0.1302
Efficiency / Carnot: 0.3906
Rough barrier curvature energy: 1.0 meV
Step width, curvature/(2 pi): 0.159 meV
Saddle: best W 0.1854 meV, barrier top 0.6412 meV
Saddle: best power, one spin 316.8 fW
Saddle: loss against sharp step 12.98 %
Saddle: shift on halving energy mesh 5.6e-11 fW
Rough subband spacing: 3.0 meV
Second subband: added power, one spin 3.65 fW
Second subband: share of saddle power 1.15 %
Rough Fermi energy: 10.0 meV
Empty fraction at hot band bottom: 4.0e-09
Rough sound speeds: 5000 (long.), 3000 (tr.) m/s
Lattice section: 1.0 um^2
Lattice heat if crystal has the gradient: 0.69 uW
Lattice heat / electron heat: 2.5e+05
```
